# Why Kirchhoff's transformation fails to linearize a GaN-on-silicon stack: a numerical check

```python
"""
Result under test: Kirchhoff's transformation does not linearize a two-layer
stack with conductivities k_i(T) = kappa_i (T/T_ref)^(-n_i) and n_1 != n_2.
The transformed rise theta_i(T) = (1/kappa_i) * integral of k_i from T_ref to T
is harmonic in each layer, but at a perfect interface (continuous temperature
and flux) it jumps by theta_1(T) - theta_2(T), which depends on the unknown T.
Layer 1 is the GaN film, layer 2 the silicon substrate. SI units inside;
the heat source is a long strip on the film, repeated with a fixed pitch.
"""
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve, splu
from scipy.integrate import quad, solve_ivp
import sympy as sy

T_REF = 300.0                 # K, temperature at which kappa is given
KAPPA = (130.0, 150.0)        # W/(m K), film and substrate, rough values
EXPO = (0.5, 1.3)             # conductivity exponents, rough values
D_FILM, D_SUB = 2e-6, 100e-6  # m
HALF_PITCH, HALF_HEATER = 20e-6, 0.25e-6   # m
POWER = 5000.0                # W per metre of finger width (5 W/mm)


def theta(T, n, ref=T_REF):
    """Transformed temperature rise above the reference (n != 1)."""
    return ref * ((T / ref) ** (1 - n) - 1) / (1 - n)


def inverse_theta(u, n, ref=T_REF):
    return ref * (1 + (1 - n) * u / ref) ** (1 / (1 - n))


def jump(T, n=EXPO, ref=T_REF):
    return theta(T, n[0], ref) - theta(T, n[1], ref)


def stretched(a, b, cells, s):
    t = np.linspace(0, 1, cells + 1)
    return a + (b - a) * np.expm1(s * t) / np.expm1(s)


def make_grid(r=1):
    x = np.concatenate([np.linspace(0, HALF_HEATER, 10 * r + 1),
                        stretched(HALF_HEATER, HALF_PITCH, 36 * r, 5)[1:]])
    z = np.concatenate([stretched(0, D_FILM, 24 * r, 3),
                        stretched(D_FILM, D_FILM + D_SUB, 40 * r, 4)[1:]])
    return SimpleNamespace(dx=np.diff(x), dz=np.diff(z)[:, None],
                           m=24 * r, heater=10 * r,
                           nx=len(x) - 1, nz=len(z) - 1)


def conduction_matrix(g, k, k_base, resistance=0.0):
    """Finite-volume matrix; also the vertical conductances between cells."""
    extra = np.zeros((g.nz - 1, 1))
    extra[g.m - 1] = resistance
    gz = g.dx / (g.dz[:-1] / 2 / k[:-1] + g.dz[1:] / 2 / k[1:] + extra)
    gx = g.dz / (g.dx[:-1] / 2 / k[:, :-1] + g.dx[1:] / 2 / k[:, 1:])
    diag = np.zeros((g.nz, g.nx))
    diag[:-1] += gz
    diag[1:] += gz
    diag[:, :-1] += gx
    diag[:, 1:] += gx
    diag[-1] += g.dx / (g.dz[-1] / 2 / k_base)
    side = np.zeros((g.nz, g.nx))
    side[:, :-1] = gx
    side = side.ravel()[:-1]
    A = sp.diags([diag.ravel(), -gz.ravel(), -gz.ravel(), -side, -side],
                 [0, g.nx, -g.nx, 1, -1], format="csc")
    return A, gz


def heat_source(g, power):
    src = np.zeros((g.nz, g.nx))
    density = power / 2 / HALF_HEATER
    src[0, :g.heater] = density * g.dx[:g.heater]
    return src, density


def solve_direct(g, kappa=KAPPA, n=EXPO, base=T_REF, power=POWER,
                 resistance=0.0):
    """Solve div(k(T) grad T) = 0 in the temperature itself."""
    film = (np.arange(g.nz) < g.m)[:, None]
    kap = np.where(film, kappa[0], kappa[1])
    ex = np.where(film, n[0], n[1])
    src, density = heat_source(g, power)
    T = np.full((g.nz, g.nx), float(base))
    for _ in range(300):
        k = kap * (T / T_REF) ** (-ex)
        k_base = kappa[1] * ((T[-1] + base) / 2 / T_REF) ** (-n[1])
        A, gz = conduction_matrix(g, k, k_base, resistance)
        new = base + spsolve(A, src.ravel()).reshape(T.shape)
        change = np.abs(new - T).max()
        T = new
        if change < 1e-7:
            break
    else:
        raise RuntimeError("no convergence in temperature")
    m = g.m
    flux = gz[m - 1] / g.dx * (T[m - 1] - T[m])
    surface = T[0, :g.heater] + density * g.dz[0] / 2 / k[0, :g.heater]
    return SimpleNamespace(surface=surface, peak=surface[0], flux=flux,
                           interface=T[m] + flux * g.dz[m] / 2 / k[m])


def solve_transformed(g):
    """Solve Laplace's equation for theta with the jump at the interface."""
    film = (np.arange(g.nz) < g.m)[:, None]
    k = np.where(film, KAPPA[0], KAPPA[1]) * np.ones((g.nz, g.nx))
    A, gz = conduction_matrix(g, k, k[-1])
    lu = splu(A)
    src, density = heat_source(g, POWER)
    m, step = g.m, np.zeros(g.nx)
    for _ in range(300):
        rhs = src.copy()
        rhs[m - 1] += gz[m - 1] * step
        rhs[m] -= gz[m - 1] * step
        u = lu.solve(rhs.ravel()).reshape(src.shape)
        flux = gz[m - 1] / g.dx * (u[m - 1] - u[m] - step)
        T_int = inverse_theta(u[m] + flux * g.dz[m] / 2 / KAPPA[1], EXPO[1])
        new = jump(T_int)
        change = np.abs(new - step).max()
        step = new
        if change < 1e-9:
            break
    else:
        raise RuntimeError("no convergence of the jump")
    return inverse_theta(u[0, 0] + density * g.dz[0, 0] / 2 / KAPPA[0],
                         EXPO[0])


def shortcut(g, n=EXPO, ref=T_REF, base=T_REF, resistance=0.0, law=0):
    """Linear stack with continuous theta, then one inverse transform."""
    k_ref = tuple(KAPPA[i] * (ref / T_REF) ** (-n[i]) for i in (0, 1))
    lin = solve_direct(g, k_ref, (0.0, 0.0), base, POWER, resistance)
    return inverse_theta(theta(base, n[1], ref) + lin.peak - base, n[law], ref)


# ---- the jump: quadrature against the closed form, and its small-rise law
for T_test in (250.0, 350.0, 420.0, 500.0):
    by_quad = quad(lambda t: (t / T_REF) ** -EXPO[0]
                   - (t / T_REF) ** -EXPO[1], T_REF, T_test)[0]
    assert abs(by_quad - jump(T_test)) < 1e-8
    assert by_quad > 0
small = 0.1
assert abs(jump(T_REF + small) / small**2
           / ((EXPO[1] - EXPO[0]) / (2 * T_REF)) - 1) < 1e-3

# ---- bulk: own transform is harmonic, the other layer's transform is not
x, y = sy.symbols("x y", real=True)
n_s, m_s, T0 = sy.Rational(1, 2), sy.Rational(13, 10), sy.Integer(300)
T_s = T0 * (1 + (1 - n_s) * (80 + x**2 - y**2) / T0) ** (1 / (1 - n_s))
k_s = (T_s / T0) ** (-n_s)
point = {x: 3.0, y: 2.0}
heat = sum(sy.diff(k_s * sy.diff(T_s, v), v) for v in (x, y))
assert abs(float(heat.subs(point))) < 1e-10
u_s = T0 * ((T_s / T0) ** (1 - m_s) - 1) / (1 - m_s)
lap = float(sum(sy.diff(u_s, v, 2) for v in (x, y)).subs(point))
grad2 = sum(sy.diff(T_s, v) ** 2 for v in (x, y))
predicted = float(((n_s - m_s) / T_s * (T_s / T0) ** (-m_s)
                   * grad2).subs(point))
assert abs(lap / predicted - 1) < 1e-8 and abs(lap) > 1e-3

# ---- one-dimensional flow: integrate Fourier's law upward from the base
q_mean = POWER / (2 * HALF_PITCH)


def climb(T_start, layer, thickness, q):
    def slope(s, T):
        return q / (KAPPA[layer] * (T / T_REF) ** (-EXPO[layer]))
    return solve_ivp(slope, (0, thickness), [T_start], rtol=1e-10,
                     atol=1e-9).y[0, -1]


one_d = []
for q in (q_mean, 2 * q_mean):
    T_i = climb(T_REF, 1, D_SUB, q)
    T_top = climb(T_i, 0, D_FILM, q)
    linear_part = q * (D_FILM / KAPPA[0] + D_SUB / KAPPA[1])
    T_i_formula = inverse_theta(q * D_SUB / KAPPA[1], EXPO[1])
    assert abs(theta(T_top, EXPO[0]) - linear_part - jump(T_i_formula)) < 1e-4
    one_d.append((T_i, T_top, linear_part, jump(T_i)))

# ---- two-dimensional stack
g = make_grid()
true = solve_direct(g)
fine = solve_direct(make_grid(2))
assert abs(fine.peak - true.peak) < 0.5
peak_theta_route = solve_transformed(g)
assert abs(peak_theta_route - true.peak) < 0.1

# flux-weighted jump gives the heater-averaged transformed rise
lin = solve_direct(g, KAPPA, (0.0, 0.0))
assert abs(np.sum(lin.flux * g.dx) / (POWER / 2) - 1) < 1e-8
jumps = jump(true.interface)
weighted = np.sum(jumps * lin.flux * g.dx) / (POWER / 2)
lin_avg = lin.surface.mean() - T_REF
true_avg = theta(true.surface, EXPO[0]).mean()
assert abs(lin_avg + weighted - true_avg) < 0.1 and weighted > 1

# control: equal exponents, unequal prefactors
same = (EXPO[1], EXPO[1])
control = solve_direct(g, n=same)
control_short = shortcut(g, n=same)
assert abs(control.peak - control_short) < 0.1

# superposition: double the power
half = solve_direct(g, power=POWER / 2)
half_same = solve_direct(g, n=same, power=POWER / 2)
ratio = true_avg / theta(half.surface, EXPO[0]).mean()
ratio_same = (theta(control.surface, same[0]).mean()
              / theta(half_same.surface, same[0]).mean())
assert abs(ratio_same - 2) < 2e-3 and ratio > 2.02

# shortcuts
short_film = shortcut(g)
short_sub = shortcut(g, law=1)
assert short_film < true.peak - 1
mean_theta2 = np.sum(theta(true.interface, EXPO[1]) * g.dx) / HALF_PITCH
assert abs(mean_theta2 - q_mean * D_SUB / KAPPA[1]) < 0.1
T_shift = inverse_theta(q_mean * D_SUB / KAPPA[1], EXPO[1])
short_shift = shortcut(g, ref=T_shift)
assert abs(short_shift - true.peak) < 0.25 * abs(short_film - true.peak)

# ---- effects left out of the model
R_CONTACT = 2e-8              # m^2 K/W, rough
R_STACK = 1e-6 / 10.0         # 1 um of AlGaN at 10 W/(m K), rough
contact = solve_direct(g, resistance=R_CONTACT)
stack = solve_direct(g, resistance=R_STACK)
same_R = solve_direct(g, n=same, resistance=R_STACK)
same_R_short = shortcut(g, n=same, resistance=R_STACK)
assert same_R_short > same_R.peak + 1
HOT = 358.0
hot = solve_direct(g, base=HOT)
hot_short = shortcut(g, ref=HOT, base=HOT)
bulk_n = (1.2, EXPO[1])
bulk = solve_direct(g, n=bulk_n)
bulk_short = shortcut(g, n=bulk_n)


def centre_ratio(a, b, L):
    """Centre rise of a heated 2a x 2b rectangle on a slab of thickness L,
    relative to one-dimensional flow; image sources, constant k."""
    h = 2 * L * np.arange(0, 4001)
    I = (a * np.arcsinh(b / np.hypot(a, h)) + b * np.arcsinh(a / np.hypot(b, h))
         - h * np.arctan2(a * b, h * np.sqrt(a * a + b * b + h * h)))
    terms = 2 * (-1.0) ** np.arange(len(h)) * I
    terms[0] = I[0]
    partial = np.cumsum(terms)
    return 2 / (np.pi * L) * (partial[-1] + partial[-2]) / 2


assert abs(centre_ratio(50.0, 50.0, 1.0) - 1) < 1e-3
FINGERS, FINGER_WIDTH = 10, 200e-6
spread = centre_ratio(FINGERS * HALF_PITCH, FINGER_WIDTH / 2, D_SUB)
spread_K = (1 - spread) * q_mean * D_SUB / KAPPA[1]
HEAT_CAP, SOUND = 2.6e6, 5e3  # J/(m^3 K), m/s, rough values for GaN
q_heater = POWER / (2 * HALF_HEATER)
ballistic_K = q_heater * 2 / (HEAT_CAP * SOUND)
free_path = 3 * KAPPA[0] / (HEAT_CAP * SOUND)

# ---- printed numbers
print(f"GaN film: {KAPPA[0]:.0f} W/(m K) at {T_REF:.0f} K, exponent {EXPO[0]}, "
      f"{D_FILM*1e6:.0f} um")
print(f"Si substrate: {KAPPA[1]:.0f} W/(m K) at {T_REF:.0f} K, exponent "
      f"{EXPO[1]}, {D_SUB*1e6:.0f} um")
print(f"Power {POWER/1e3:.1f} W/mm, pitch {2*HALF_PITCH*1e6:.0f} um, heater "
      f"{2*HALF_HEATER*1e6:.1f} um, base {T_REF:.0f} K")
print(f"Mean flux {q_mean:.3e} W/m^2, flux at heater {q_heater:.2e} W/m^2")
for T_test in (350.0, 400.0, 450.0, 500.0):
    quadratic = (EXPO[1] - EXPO[0]) * (T_test - T_REF) ** 2 / (2 * T_REF)
    print(f"T = {T_test:.0f} K: theta_GaN {theta(T_test, EXPO[0]):.2f} K, "
          f"theta_Si {theta(T_test, EXPO[1]):.2f} K, jump {jump(T_test):.2f} K, "
          f"quadratic estimate {quadratic:.2f} K")
for label, row in zip(("mean flux", "twice mean flux"), one_d):
    print(f"1D, {label}: interface {row[0]:.2f} K, top {row[1]:.2f} K, "
          f"linear theta {row[2]:.2f} K, jump {row[3]:.2f} K")
print(f"2D direct: peak {true.peak:.2f} K (grid halved: {fine.peak:.2f} K)")
print(f"2D theta route with jump: peak {peak_theta_route:.2f} K")
print(f"2D interface temperature: max {true.interface.max():.2f} K, "
      f"min {true.interface.min():.2f} K")
print(f"2D jump along interface: max {jumps.max():.2f} K, "
      f"min {jumps.min():.2f} K")
print(f"Heater-average theta: linear stack {lin_avg:.2f} K")
print(f"Flux-weighted jump {weighted:.2f} K, sum {lin_avg+weighted:.2f} K")
print(f"Heater-average theta from direct solution {true_avg:.2f} K")
print(f"Shortcut, GaN inverse: peak {short_film:.2f} K, "
      f"error {short_film-true.peak:+.2f} K")
print(f"Shortcut, Si inverse: peak {short_sub:.2f} K, "
      f"error {short_sub-true.peak:+.2f} K")
print(f"Mean theta_Si at interface: direct {mean_theta2:.2f} K, "
      f"q d/kappa {q_mean*D_SUB/KAPPA[1]:.2f} K")
print(f"Shifted reference {T_shift:.2f} K: peak {short_shift:.2f} K, "
      f"error {short_shift-true.peak:+.2f} K")
print(f"Equal exponents {same[0]}: direct {control.peak:.2f} K, "
      f"shortcut {control_short:.2f} K")
print(f"Theta ratio on doubling power from {POWER/2e3:.1f} W/mm: "
      f"unequal {ratio:.4f}, equal {ratio_same:.4f}")
print("Effects left out:")
print(f"Boundary resistance {R_CONTACT:.0e} m^2 K/W: peak "
      f"{contact.peak-true.peak:+.2f} K")
print(f"AlGaN transition stack {R_STACK:.0e} m^2 K/W: peak "
      f"{stack.peak-true.peak:+.2f} K")
print(f"Equal exponents with {R_STACK:.0e} m^2 K/W: direct {same_R.peak:.2f} K, "
      f"shortcut {same_R_short:.2f} K")
print(f"Base at {HOT:.0f} K: peak {hot.peak:.2f} K, rise {hot.peak-HOT:.2f} K, "
      f"shortcut error {hot_short-hot.peak:+.2f} K")
print(f"GaN exponent {bulk_n[0]}: peak {bulk.peak:.2f} K, "
      f"shortcut error {bulk_short-bulk.peak:+.2f} K")
print(f"Lateral spreading, {FINGERS} fingers of {FINGER_WIDTH*1e6:.0f} um: "
      f"centre ratio {spread:.3f}, about {-spread_K:+.1f} K")
print(f"Quasi-ballistic heater (grey): mean free path {free_path*1e9:.0f} nm, "
      f"about {ballistic_K:+.1f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
GaN film: 130 W/(m K) at 300 K, exponent 0.5, 2 um
Si substrate: 150 W/(m K) at 300 K, exponent 1.3, 100 um
Power 5.0 W/mm, pitch 40 um, heater 0.5 um, base 300 K
Mean flux 1.250e+08 W/m^2, flux at heater 1.00e+10 W/m^2
T = 350 K: theta_GaN 48.07 K, theta_Si 45.19 K, jump 2.88 K, quadratic estimate 3.33 K
T = 400 K: theta_GaN 92.82 K, theta_Si 82.69 K, jump 10.14 K, quadratic estimate 13.33 K
T = 450 K: theta_GaN 134.85 K, theta_Si 114.53 K, jump 20.31 K, quadratic estimate 30.00 K
T = 500 K: theta_GaN 174.60 K, theta_Si 142.08 K, jump 32.51 K, quadratic estimate 53.33 K
1D, mean flux: interface 400.94 K, top 403.17 K, linear theta 85.26 K, jump 10.30 K
1D, twice mean flux: interface 550.88 K, top 556.11 K, linear theta 170.51 K, jump 46.39 K
2D direct: peak 466.92 K (grid halved: 466.84 K)
2D theta route with jump: peak 466.97 K
2D interface temperature: max 421.15 K, min 392.72 K
2D jump along interface: max 14.15 K, min 8.87 K
Heater-average theta: linear stack 133.64 K
Flux-weighted jump 12.61 K, sum 146.25 K
Heater-average theta from direct solution 146.21 K
Shortcut, GaN inverse: peak 451.36 K, error -15.56 K
Shortcut, Si inverse: peak 488.28 K, error +21.36 K
Mean theta_Si at interface: direct 83.30 K, q d/kappa 83.33 K
Shifted reference 400.94 K: peak 466.76 K, error -0.16 K
Equal exponents 1.3: direct 488.20 K, shortcut 488.28 K
Theta ratio on doubling power from 2.5 W/mm: unequal 2.0948, equal 1.9997
Effects left out:
Boundary resistance 2e-08 m^2 K/W: peak +7.23 K
AlGaN transition stack 1e-07 m^2 K/W: peak +28.32 K
Equal exponents with 1e-07 m^2 K/W: direct 525.86 K, shortcut 542.99 K
Base at 358 K: peak 560.97 K, rise 202.97 K, shortcut error -20.51 K
GaN exponent 1.2: peak 484.98 K, shortcut error -2.55 K
Lateral spreading, 10 fingers of 200 um: centre ratio 0.812, about -15.7 K
Quasi-ballistic heater (grey): mean free path 30 nm, about +1.5 K
ALL CHECKS PASSED
```
